# Valence shells of roentgenium, copernicium and flerovium in two-component Hartree–Fock theory

**Question.** Consider the free atoms Rg (\(Z=111\)), Cn (112) and Fl (114). Outside the core [Rn]5f\(^{14}\) they have 11, 12 and 14 electrons. Use Hartree–Fock theory with two-component orbitals, each labelled by \(\kappa\), with \(j=|\kappa|-\tfrac12\) and \(l=\kappa\) for \(\kappa>0\), \(l=-\kappa-1\) for \(\kappa<0\). Formulas are in atomic units; energy differences are in eV. Electron correlation beyond Hartree–Fock, the Breit interaction and QED are neglected, except for the small configuration mixing in part (e).

## (a) The two-component operator

*Starting from the radial Dirac equation, derive an operator for the large component alone that keeps the positive energies. State how screening enters.*

**Answer.** With the rest energy removed and \(D=d/dr+\kappa/r\), \(D^\dagger=-d/dr+\kappa/r\), the radial equations are

\[
VP+cD^\dagger Q=EP,\qquad cDP+(V-2c^2)Q=EQ .
\]

Expand \(P=\sum_\mu A_\mu\phi_\mu\) in orthonormal functions and \(Q=\sum_\mu B_\mu D\phi_\mu/(2c)\), which is kinetic balance. Define

\[
T_{\mu\nu}=\tfrac12\langle D\phi_\mu|D\phi_\nu\rangle,\qquad
W_{\mu\nu}=\frac{1}{4c^2}\langle D\phi_\mu|V|D\phi_\nu\rangle .
\]

Since \(D^\dagger D=-d^2/dr^2+\kappa(\kappa+1)/r^2\) and \(\kappa(\kappa+1)=l(l+1)\), \(T\) is the nonrelativistic kinetic energy. Projecting the first equation on \(\phi_\mu\) and the second on \(D\phi_\mu/(2c)\) gives

\[
VA+TB=EA,\qquad TA+(W-T)B=E\,\frac{T}{2c^2}B .
\]

The term \(-T\) comes from \(-2c^2\langle D\phi|D\phi\rangle/(4c^2)\). The positive-energy solutions are the electronic ones, with total energy \(E+c^2>0\); bound states, with \(E<0\), are among them. They are as many as there are basis functions, and they define a matrix \(X\) by \(B=XA\), provided that their \(A\) vectors are linearly independent. Multiply the second equation by \(X^T\) and add it to the first:

\[
LA=E\tilde SA,\quad
L=V+TX+X^TT+X^T(W-T)X,\quad
\tilde S=1+\frac{X^TTX}{2c^2}.
\]

Setting \(A=\tilde S^{-1/2}C\) gives \(h_X[V]\,C=EC\) with \(h_X[V]=\tilde S^{-1/2}L\tilde S^{-1/2}\). Within the basis, no positive energy has changed.

For the atom, take

\[
h=h_X[V_{\rm nuc}+v_{\rm mod}]-v_{\rm mod},
\]

where \(v_{\rm mod}\) is the direct potential plus local exchange of a preliminary atomic density. The electrons then interact through the untransformed \(1/r_{12}\). If the mean field were equal to \(v_{\rm mod}\), the Fock operator would be \(h_X[V_{\rm nuc}+v_{\rm mod}]\), the decoupled Dirac operator. Otherwise this is an approximation. Replacing \(h\) by \(h_X[V_{\rm nuc}]\) ("bare" below) measures the sensitivity to it.

A spin-free operator follows by averaging \(W\) over the two \(j\) values with weights \(2j+1\), in the ratio \(l:(l+1)\). Then \(\overline{\kappa}=-1\) and \(\overline{\kappa^2}=l^2+l+1\), so that

\[
\overline{(\phi'+\kappa\phi/r)^2}=(\phi'-\phi/r)^2+l(l+1)\phi^2/r^2 .
\]

This is the angular integral of \(r^2|\nabla(\phi Y_{lm}/r)|^2\), so the average is the scalar \(\mathbf p V\!\cdot\mathbf p\) term.

## (b) Energy of an open subshell

*Find the energy of a configuration with \(q\) electrons in a subshell of capacity \(N=2j+1\), and the conditions on its orbitals. When is it the energy of a state and not just an average?*

**Answer.** Let one electron in subshell \(a\) interact with a full subshell \(b\). The direct part is \(N_bF^0\). For exchange, the Wigner–Eckart theorem gives

\[
|\langle am|C_{kq}|bm'\rangle|^2=N_aN_b\Gamma_k
\begin{pmatrix}j_a&k&j_b\\-m&q&m'\end{pmatrix}^2,\quad
\Gamma_k=\begin{pmatrix}j_a&k&j_b\\ \frac12&0&-\frac12\end{pmatrix}^2,
\]

with \(l_a+l_b+k\) even. Summing the squared \(3j\) symbol over \(m'\) and \(q\) gives \(1/N_a\), whatever \(m\) is. The interaction per pair is therefore

\[
g_{ab}=F^0-\sum_k\Gamma_kG^k .
\]

Inside one subshell, the same sum over all \(N\) partners includes the electron itself, but that term vanishes because direct and exchange parts cancel. A full subshell thus has energy \(\tfrac12N^2g_{aa}\), where \(G^k\) becomes \(F^k\) and \(k=0\) is included. Dividing by its \(N(N-1)/2\) pairs and multiplying by \(q(q-1)/2\) gives

\[
E_{aa}=\frac{q(q-1)}2\,\frac{N}{N-1}\,g_{aa}=\tfrac12q(q+s)g_{aa},\qquad s=\frac{q-N}{N-1}.
\]

The total energy is

\[
E=\sum_aq_a\langle a|h|a\rangle+\sum_aE_{aa}+\sum_{a<b}q_aq_bg_{ab}.
\]

With one electron or one hole, the subshell has a single \(J=j\), whose components are related by rotation. If all other subshells are full, the average is then the energy of that state. With two open subshells, as in 7p\(_{1/2}\)7p\(_{3/2}\), it is an average over \(J\).

Let \(F\) be the mean-field operator formed with the occupations, and \(\hat g_a\) the field of one electron averaged over subshell \(a\). Varying \(E\) shows that the open orbital feels \(F+s\hat g_a\), while a closed orbital \(c\) feels \(F\). Under the rotation \(c\to c+\theta a\), \(a\to a-\theta c\) within the same \(\kappa\),

\[
\frac{dE}{d\theta}=2\langle c|NF-q(F+s\hat g_a)|a\rangle
=2(N-q)\Big\langle c\Big|F+\frac{q}{N-1}\hat g_a\Big|a\Big\rangle=0 .
\]

The last form uses \(-qs=(N-q)q/(N-1)\). Each configuration is optimized separately with these conditions, so orbital relaxation is included in the energy differences.

## (c) Roentgenium

*Self-consistent calculations give \(\Delta=E(6d^{10}7s^1)-E(6d^97s^2)\), with the hole in 6d\(_{5/2}\):*

| Operator | \(\Delta\) / eV |
|---|---:|
| nonrelativistic | −6.24 |
| spin-free | 1.73 |
| two-component, bare | 2.84 |
| two-component, screened | 2.74 |

*Which configuration is lower, and what causes the preference?*

**Answer.** A positive \(\Delta\) favours 6d\(^9\)7s\(^2\). The two-component result is therefore 6d\(^9\)7s\(^2\), \(J=5/2\), below 6d\(^{10}\)7s\(^1\), \(J=1/2\), by 2.74 eV. The nonrelativistic order is the reverse.

Spin-free relativity changes \(\Delta\) by \(1.73-(-6.24)=7.97\) eV and is enough to reverse the order. Spin–orbit coupling adds \(2.74-1.73=1.01\) eV, mainly because it makes a hole in 6d\(_{5/2}\) cheaper. Bare-nucleus decoupling changes the result by only 0.10 eV. The comparison concerns these two configurations; it is not a search over all configurations of the atom.

## (d) Copernicium

*The neutral atom is 6d\(^{10}\)7s\(^2\). Find which electron is removed first, given these ionization energies:*

| Operator | 6d\(_{5/2}\) / eV | 7s / eV |
|---|---:|---:|
| nonrelativistic | 16.80 | 6.24 |
| spin-free | 11.51 | 11.45 |
| two-component, bare | 10.31 | 11.65 |
| two-component, screened | 10.44 | 11.65 |

*Explain the roles of the orbital energies and of relaxation.*

**Answer.** In the two-component calculation a 6d\(_{5/2}\) electron leaves first, and the ion is 6d\(^9\)7s\(^2\), \(J=5/2\). Removing 7s costs \(11.653-10.435=1.22\) eV more (one more digit is kept here than in the table, only to avoid rounding in the subtraction; the values themselves are good to about 0.01 eV, see part (f)). Removing 6d\(_{3/2}\) costs 13.37 eV, so the statement "ionizes from 6d" refers to the upper spin–orbit component.

From the nonrelativistic to the two-component atom, the mean 7s radius shrinks from 3.64 to 2.50 bohr and its orbital energy falls from −6.48 to −12.26 eV. The 6d\(_{5/2}\) radius grows from 1.64 to 1.80 bohr and its energy rises from −18.94 to −12.02 eV. The 6d\(_{3/2}\) radius, 1.64 bohr, is almost unchanged: spin–orbit contraction nearly offsets the spin-free expansion to 1.73 bohr.

The two highest orbital energies differ by only \(12.26-12.02=0.24\) eV. Relaxation, the difference between \(-\epsilon\) and the self-consistent ionization energy, is

\[
12.023-10.435=1.59\ {\rm eV}\ (6d_{5/2}),\qquad
12.262-11.653=0.61\ {\rm eV}\ (7s).
\]

The difference, 0.98 eV, supplies most of the final 1.22 eV preference.

Without spin–orbit coupling the two ionization energies differ by less than about 0.1 eV, with 7s the lower: 0.06 eV in the table, and 0.07 to 0.10 eV with a denser basis or bare decoupling. The missing correlation could reverse so small a difference. Within this model, spin-free relativity brings the levels together and spin–orbit coupling decides between them. For a d shell, first-order spin–orbit coupling shifts \(j=5/2\) up by \(\zeta\) and \(j=3/2\) down by \(3\zeta/2\), so the upper shift is two fifths of the splitting. Here that is \(\tfrac25(15.35-12.02)=1.33\) eV, close to the rise of about 1.2 eV of 6d\(_{5/2}\) from its spin-free energy of −13.25 eV.

## (e) Flerovium

*Take two 7p electrons outside a closed core. Derive the \(J=0\) Hamiltonian matrix, check it without spin–orbit coupling, and decide how nearly closed the 7p\(_{1/2}\) shell is. With orbitals optimized for the 7p\(_{1/2}\)7p\(_{3/2}\) average, the two-component calculation gives \(H_{22}-H_{11}=9.239\) eV and \(H_{12}=0.774\) eV.*

**Answer.** The normalized, antisymmetric pair state is

\[
|j^2,0\rangle=N^{-1/2}\sum_m(-1)^{j-m}|m\rangle|-m\rangle .
\]

Insert \(1/r_{12}=\sum_{kq}(-1)^q(r_<^k/r_>^{k+1})C_{kq}(1)C_{k,-q}(2)\). Reversing all projections in a \(3j\) symbol gives \((-1)^{j+k+j'}\). Together with the phases of the states and of the matrix elements, and \(q=m-m'\), the total phase is \((-1)^k\). It equals \(+1\), because equal \(l\) permits only even \(k\). All terms add, and the sum of the squared \(3j\) symbols over \(m,m',q\) is one. Hence

\[
\langle a^2,0|r_{12}^{-1}|b^2,0\rangle=\sqrt{N_aN_b}\sum_k\Gamma_kR^k(aa,bb).
\]

For \(k=0\) within one subshell, \(N\Gamma_0=1\). For \(k=2\), a squared \(3j\) symbol is one fifth of a squared Clebsch–Gordan coefficient. The latter is \(1/4\) for \((3/2,3/2)\) and \(1/2\) for \((1/2,3/2)\), so \(\Gamma_2=1/20\) and \(1/10\). With subscripts 1 and 3 for 7p\(_{1/2}\) and 7p\(_{3/2}\), and \(e\) the energy of one electron in the core field,

\[
H_{11}=2e_1+F^0_{11},\quad
H_{22}=2e_3+F^0_{33}+\tfrac15F^2_{33},\quad
H_{12}=\tfrac{\sqrt2}{5}G^2_{13}.
\]

If \(e_1=e_3\) and the radial functions coincide, the eigenvalues relative to \(2e+F^0\) are \(\lambda F^2\), with

\[
\lambda(\lambda-\tfrac15)-\tfrac{2}{25}=0
\quad\Rightarrow\quad \lambda=-\tfrac15,\ \tfrac25 .
\]

These are \({}^3P_0\) and \({}^1S_0\). For the lower root, the amplitudes satisfy \(c_3=-c_1/\sqrt2\), so 7p\(_{1/2}^2\) has weight \(2/3\). The spin-free calculation gives 0.67: without spin–orbit coupling there is no closed 7p\(_{1/2}\) shell.

With \(\delta=H_{22}-H_{11}\), diagonalization gives the weight

\[
w=\frac12\left(1+\frac{\delta}{\sqrt{\delta^2+4H_{12}^2}}\right)
=\frac12\left(1+\frac{9.239}{\sqrt{9.239^2+1.548^2}}\right)=0.993 .
\]

The \(J=0\) ground state of this two-electron space is thus 99.3% 7p\(_{1/2}^2\). The shell is closed to a good approximation, with 0.7% of 7p\(_{3/2}^2\) mixed in. That figure holds for these orbitals, whose 7p\(_{3/2}\) radial function was optimized for another configuration; a different radial function changes it, and a freely optimized p\(_{3/2}\) pair raises the admixture to about 1%. The condition is \(\delta\gg2|H_{12}|\), and it fails when the spin–orbit splitting becomes comparable with the electrostatic coupling.

The lowest excitations in this space are 3.26 eV (\(J=1\)) and 3.68 eV (\(J=2\)). Separately optimized configurations put the 7p\(_{1/2}\)7p\(_{3/2}\) average 3.67 eV above 7p\(_{1/2}^2\). All three energies are well below \(e_3-e_1=5.95\) eV. At fixed orbitals the average excitation is

\[
(e_3-e_1)+F^0_{13}-\tfrac1{10}G^2_{13}-F^0_{11},
\]

so the change in electron repulsion offsets part of the splitting.

## (f) Reliability

*How far can these conclusions be trusted?*

**Answer.** For Fl, the 7s, 7p\(_{1/2}\) and 6d\(_{5/2}\) eigenvalues in the model potential were tested against direct integration of the Dirac equation. The largest deviation is \(4.7\times10^{-4}\) hartree, or 0.013 eV, far below the two-component preferences. Bare-nucleus decoupling changes none of the three conclusions. The last digit of the tabulated relativistic values is not converged: a denser Gaussian basis and a different density behind \(v_{\rm mod}\) move the energy differences by up to about 0.01 eV (Rg \(\Delta\) from 2.74 to 2.73 eV). Full four-component Hartree–Fock differs from the screened values by up to about 0.03 eV (Rg 2.75 eV; Cn 10.44, 11.67 and 13.34 eV; Fl 3.66 eV).

None of this estimates the missing correlation, which can differ between configurations with different numbers of d electrons. The numbers are Hartree–Fock values and not predictions of measured energies. The program contains the remaining checks and the nuclear and basis parameters.

## Computed values

```
Levels: nr nonrelativistic, sf spin-free, bare/2c two-component
Gaussian exponents: lowest 0.015 bohr^-2, ratio 2.2
Functions for s, p, d, f: [31, 31, 19, 14]
Largest s and p exponent: 2.81e+08 bohr^-2
Rg: Z=111, A=281, nuclear rms radius 6.046 fm
Cn: Z=112, A=285, nuclear rms radius 6.072 fm
Fl: Z=114, A=289, nuclear rms radius 6.097 fm
Cs check, radial energy: -7530.158685 hartree
Cs check, 3D minus radial: -3.0e-07 hartree
Fl 7s eigenvalue minus Dirac integration: 2.8e-04 hartree
Fl 7p1/2 eigenvalue minus Dirac integration: 2.0e-04 hartree
Fl 6d5/2 eigenvalue minus Dirac integration: 4.7e-04 hartree
  7s, exponents cut at 3.2e+06 bohr^-2: 7.1e-03 hartree
  7p1/2, exponents cut at 3.2e+06 bohr^-2: 1.0e-03 hartree
Largest d-hole rotation slope: 1.2e-05 hartree/rad
Rg nr   E(d10s1)-E(d9s2): -6.240 eV
Rg sf   E(d10s1)-E(d9s2): 1.727 eV
Rg bare E(d10s1)-E(d9s2): 2.837 eV
Rg 2c   E(d10s1)-E(d9s2): 2.742 eV
Cn nr   ionization 6d5/2: 16.798 eV, 7s: 6.239 eV
Cn sf   ionization 6d5/2: 11.509 eV, 7s: 11.449 eV
Cn bare ionization 6d5/2: 10.314 eV, 7s: 11.649 eV
Cn 2c   ionization 6d5/2: 10.435 eV, 7s: 11.653 eV
Cn 2c   ionization 6d3/2: 13.367 eV
Cn nr   orbital energies 7s, 6d3/2, 6d5/2: -6.480, -18.942, -18.942 eV
Cn nr   mean radii 7s, 6d3/2, 6d5/2: 3.644, 1.637, 1.637 bohr
Cn sf   orbital energies 7s, 6d3/2, 6d5/2: -12.039, -13.246, -13.246 eV
Cn sf   mean radii 7s, 6d3/2, 6d5/2: 2.514, 1.728, 1.728 bohr
Cn 2c   orbital energies 7s, 6d3/2, 6d5/2: -12.262, -15.346, -12.023 eV
Cn 2c   mean radii 7s, 6d3/2, 6d5/2: 2.500, 1.642, 1.796 bohr
Fl nr   E(7p1/2 7p3/2 average)-E(7p1/2^2): -0.346 eV
Fl sf   E(7p1/2 7p3/2 average)-E(7p1/2^2): -0.345 eV
Fl bare E(7p1/2 7p3/2 average)-E(7p1/2^2): 3.741 eV
Fl 2c   E(7p1/2 7p3/2 average)-E(7p1/2^2): 3.667 eV
Fl nr   7p splitting: 0.004 eV, J=0 weight of 7p1/2^2: 0.6678
Fl sf   7p splitting: 0.009 eV, J=0 weight of 7p1/2^2: 0.6695
Fl bare 7p splitting: 6.066 eV, J=0 weight of 7p1/2^2: 0.9935
Fl 2c   7p splitting: 5.952 eV, J=0 weight of 7p1/2^2: 0.9931
Fl 2c   J=0 coupling H12: 0.774 eV, H22-H11: 9.239 eV
Fl 2c   CI excitation to J=1: 3.262 eV, to J=2: 3.679 eV
```
